\section*{On-Axis Magnetic Null of a Two-Loop Unbalanced Magnetron}

\section*{The exercise}

A planar magnetron holds its electrons near the target with a magnetic field that leaves the target at one pole and returns at the other. If the outer pole is the stronger, the magnetron is unbalanced, and part of its field extends towards the substrate. Model the magnets by two thin circular current loops in the plane $z=0$, both centred on the $z$ axis. The inner loop has radius $a$ and magnetic moment $m_1>0$ along $+z$. The outer loop has radius $b>a$ and moment $m_2=-q\,m_1$ with $q>0$. There is no iron, no plasma current and no other source of field.

\begin{enumerate}
\item Find the field on the axis.
\item Find the height $z_0>0$ at which it vanishes, and all values of $q$ for which such a height exists. Restate the range for the currents.
\item The target face lies at height $h$. For which $q$ is the null in front of it?
\item Describe the field close to the null and beyond it.
\item Evaluate the results for $a=15$ mm, $b=35$ mm, $h=10$ mm, $q=1.5$ and an inner current of 4000 A. Estimate what the model leaves out.
\end{enumerate}

The algebra uses atomic units with $4\pi\varepsilon_0=1$. The speed of light is then $1/\alpha$, with $\alpha$ the fine-structure constant, and $\mu_0=1/(\varepsilon_0c^2)=4\pi\alpha^2$. To return to SI, replace $2\alpha^2$ by $\mu_0/2\pi$.

\section*{Hints}

\begin{enumerate}
\item On the axis, every element of a loop is equally far from the field point. Which components survive the sum around the loop?
\item Write the null condition as $q=Q(z)$, with all the geometry in $Q$. The range of $q$ is the set of values that $Q$ takes.
\item To see whether $Q$ is monotonic, write the fraction inside it as one plus a simpler fraction.
\item For the slope of the field at the null, use the null condition to eliminate $q$. Zero divergence then gives the radial field.
\end{enumerate}

\section*{Full solution}

\subsection*{1. Field on the axis}

Take a loop of radius $R$ and current $I$. A source element at angle $\phi$ and the vector from it to the axial point $(0,0,z)$ are
\begin{align}
d\mathbf l&=R(-\sin\phi,\cos\phi,0)\,d\phi,\\
\mathbf s&=(-R\cos\phi,-R\sin\phi,z).
\end{align}
Their cross product is
\begin{equation}
d\mathbf l\times\mathbf s=(Rz\cos\phi,\;Rz\sin\phi,\;R^2)\,d\phi .
\end{equation}
The first two components integrate to zero over a full turn, so the field on the axis is purely axial and a zero of $B_z$ there is a zero of the whole vector. Since $\mu_0/4\pi=\alpha^2$ and $|\mathbf s|^2=R^2+z^2$, the third component gives
\begin{equation}
B_z=\alpha^2 I\,\frac{2\pi R^2}{(R^2+z^2)^{3/2}}
=\frac{2\alpha^2 m}{(R^2+z^2)^{3/2}},\qquad m=\pi R^2I .
\end{equation}
Adding the two loops,
\begin{equation}
B(z)=2\alpha^2m_1\left[\frac{1}{(a^2+z^2)^{3/2}}-\frac{q}{(b^2+z^2)^{3/2}}\right].
\label{eq:B}
\end{equation}

\subsection*{2. The null and its range}

The bracket in \eqref{eq:B} vanishes when
\begin{equation}
q=Q(z)\equiv\left(\frac{b^2+z^2}{a^2+z^2}\right)^{3/2}
=\left(1+\frac{b^2-a^2}{a^2+z^2}\right)^{3/2}.
\label{eq:Q}
\end{equation}
Because $b>a$, the last form falls strictly as $z$ grows from zero. It starts at $Q(0)=(b/a)^3$ and tends to 1 without reaching it. Each value between these limits is therefore taken at one positive height, and no other value is taken:
\begin{equation}
\boxed{\,1<q<(b/a)^3\,}
\label{eq:range}
\end{equation}
For the height, raise \eqref{eq:Q} to the power $2/3$ and set $k=q^{2/3}$:
\begin{align}
b^2+z_0^2&=k(a^2+z_0^2),\\
b^2-ka^2&=(k-1)z_0^2,\\
z_0^2&=\frac{b^2-q^{2/3}a^2}{q^{2/3}-1}.
\label{eq:z0}
\end{align}
By symmetry there is a second null at $-z_0$, behind the magnets. The moments satisfy $q=I_2b^2/(I_1a^2)$, where $I_1$ and $I_2$ are the magnitudes of the currents. Multiplying \eqref{eq:range} by $a^2/b^2$ gives
\begin{equation}
\left(\frac ab\right)^2<\frac{I_2}{I_1}<\frac ba .
\end{equation}
The outer current may thus be well below the inner one while the outer moment is the larger.

The two ends of the range have different meanings. Far away, each loop acts as a dipole and $B\to2\alpha^2m_1(1-q)/z^3$, so the outer loop wins there only if $q>1$. At the centre, $B(0)=2\alpha^2m_1(a^{-3}-q\,b^{-3})$, so the inner loop wins there only if $q<(b/a)^3$. A null at finite height needs both: the inner loop dominant near the magnets and the outer loop dominant far from them.

\emph{Lower end.} Let $q=1+\epsilon$ with small $\epsilon>0$. Then $k-1\simeq2\epsilon/3$ and $b^2-ka^2\simeq b^2-a^2$, so
\begin{equation}
z_0\simeq\sqrt{\frac{3(b^2-a^2)}{2\epsilon}}\to\infty .
\end{equation}
At $q=1$ the dipole terms cancel. Using $(R^2+z^2)^{-3/2}\simeq z^{-3}(1-3R^2/2z^2)$, the remainder is $B\simeq3\alpha^2m_1(b^2-a^2)/z^5$, which is positive: there is no null at finite height.

\emph{Upper end.} Let $q=(b/a)^3(1-\eta)$ with small $\eta>0$. Then $k\simeq(b^2/a^2)(1-2\eta/3)$. The numerator of \eqref{eq:z0} becomes $2\eta b^2/3$ and the denominator tends to $(b^2-a^2)/a^2$, so
\begin{equation}
z_0^2\simeq\frac{2\eta}{3}\,\frac{a^2b^2}{b^2-a^2}\to0 .
\label{eq:upper}
\end{equation}
The nulls at $\pm z_0$ merge at the centre. At the limit itself the constant terms of \eqref{eq:B} cancel, and expansion to order $z^2$ leaves
\begin{equation}
B\simeq-\frac{3\alpha^2m_1}{a^3}\,\frac{b^2-a^2}{a^2b^2}\,z^2 .
\label{eq:merge}
\end{equation}
The field touches zero at $z=0$ without changing sign.

\subsection*{3. A null in front of the target}

Since $Q$ decreases, $z_0>h$ is equivalent to $q<Q(h)$. The useful range is
\begin{equation}
1<q<\left(\frac{b^2+h^2}{a^2+h^2}\right)^{3/2}.
\end{equation}
It is narrower than \eqref{eq:range} because a null may exist inside the target or the magnet assembly, where the plasma cannot reach it.

\subsection*{4. The field near the null and beyond}

Differentiate \eqref{eq:B}:
\begin{equation}
B'(z)=-6\alpha^2m_1z\left[\frac{1}{(a^2+z^2)^{5/2}}-\frac{q}{(b^2+z^2)^{5/2}}\right].
\label{eq:dB}
\end{equation}
At the null, $q(b^2+z_0^2)^{-3/2}=(a^2+z_0^2)^{-3/2}$. With $B_1=2\alpha^2m_1(a^2+z_0^2)^{-3/2}$, the inner loop's own field there,
\begin{align}
B'(z_0)&=-3z_0B_1\left[\frac1{a^2+z_0^2}-\frac1{b^2+z_0^2}\right]\nonumber\\
&=-\frac{3z_0B_1(b^2-a^2)}{(a^2+z_0^2)(b^2+z_0^2)}.
\label{eq:slope}
\end{align}
This is negative: the field points away from the target below the null and towards it above. For the radial field, zero divergence with axial symmetry reads $r^{-1}\partial_r(rB_r)=-\partial_zB_z$. Near the null the right side is the constant $-B'(z_0)$. Integrating from the axis, where $rB_r=0$,
\begin{equation}
B_r\simeq-\tfrac12B'(z_0)\,r,\qquad B_z\simeq B'(z_0)\,\zeta,\qquad \zeta=z-z_0 .
\end{equation}
The field strength rises linearly in every direction, so the null is an isolated point. Field lines obey $dr/d\zeta=B_r/B_z=-r/(2\zeta)$, hence
\begin{equation}
r^2\zeta=\text{const}.
\end{equation}
A line that comes up from the target close to the axis bends outwards and stays below the plane $\zeta=0$ in this neighbourhood. The lines above the plane form a separate family.

Beyond $z_0$ the field is negative and tends to zero at infinity, so it has a strongest reversed value in between. Setting the bracket of \eqref{eq:dB} to zero gives $b^2+z^2=q^{2/5}(a^2+z^2)$, which has one positive root:
\begin{equation}
z_p^2=\frac{b^2-q^{2/5}a^2}{q^{2/5}-1}.
\end{equation}

\subsection*{5. Numbers}

The parameters are rough values for a small laboratory magnetron. The inner loop stands for a disc magnet: a uniform axial magnetisation is equivalent to a current around the rim. For a remanence of 1.2 T, a rim current of 4000 A needs a thickness of $4000\,\mu_0/1.2=4.19$ mm. The outer loop is a coil whose current tunes $q$. Its ampere-turns are $1.5\times4000\times(15/35)^2=1102$ A.

The allowed range is $1<q<(35/15)^3=12.70$, or $0.184<I_2/I_1<2.33$. For a null in front of the target it shrinks to $1<q<(1325/325)^{3/2}=8.23$. With $q^{2/3}=1.3104$,
\begin{equation}
z_0=\sqrt{\frac{1225-1.3104\times225}{0.3104}}\ \text{mm}=54.7\ \text{mm},
\end{equation}
which is $5.47\times10^8$ angstrom. The null lies 44.7 mm in front of the target. A direct numerical Biot--Savart sum for these radii, scanned from 0.1 mm to 5 m, tested the range. The axial field changed sign once for $q=1.02$, 1.5, 5 and 0.98 times the upper limit, and never for $q=0.5$, 0.98, 30 and 1.02 times the upper limit.

The inner loop alone gives $B_1=3.09$ mT at the null. Equation \eqref{eq:slope}, with lengths in mm, becomes
\begin{equation}
B'(z_0)=-\frac{3\times54.74\times3.092\times1000}{3222\times4222}
=-0.0373\ \text{mT/mm}.
\end{equation}
The reversed field peaks at $z_p=73.9$ mm with a value of $-0.233$ mT. At the target face, between the radii of the two loops, the field is parallel to the surface at radius 17.2 mm, where it is 48.6 mT. Within 5 mm of the null the field stays below 0.3 mT, more than a hundred times weaker than this, so small disturbances can move the null.

\emph{What the model leaves out.} Each shift below is relative to $z_0=54.7$ mm, with the other settings fixed.
\begin{itemize}
\item Finite sections, with the disc 4.19 mm thick and the coil 10 mm by 10 mm, at the same total currents: $-0.1$ mm.
\item An ideal, infinite iron plate 6 mm below the loops: $-3.8$ mm. Its images have the same sense as the loops, so the field is $B(z)+B(z+12\ \text{mm})$. Both terms are positive below 42.7 mm and negative above 54.7 mm, so the null must lie between.
\item Heating the disc by 40 K at a rough remanence loss of 0.1\% per kelvin, at fixed coil current: $q$ rises to $1.5/0.96=1.5625$ and the null moves by $-3.2$ mm.
\item A stray field of 0.05 mT along $+z$, roughly the size of the Earth's field: $+1.5$ mm. The linear estimate is $0.05/0.0373=1.3$ mm. Because the reversed field fades with height, the stray field also creates a second null on the axis, at 168 mm. A stray field of the same size across the axis would move the first null sideways by about $2\times0.05/0.0373=2.7$ mm, since the radial slope is half the axial one.
\item A plasma drift current of 3 A, a rough value, placed 3 mm above the target at the radius of parallel field: 0.2 mm in size.
\end{itemize}

The effect of heating can be read from the formula. Writing \eqref{eq:z0} as $z_0^2=(b^2-a^2)/(k-1)-a^2$ and differentiating,
\begin{equation}
\frac{dz_0}{dq}=-\frac{b^2-a^2}{2z_0(k-1)^2}\,\frac{2}{3q^{1/3}}\simeq-55.2\ \text{mm}
\end{equation}
per unit of $q$. A rise of 0.0625 then gives $-3.45$ mm, close to the full result.

\emph{What the electrons notice.} An electron is not tied to field lines where its gyroradius exceeds its distance from the null. For 5 eV, with all the motion across the field, the two are equal 10 mm from the null on the target side. The linear field would give 14 mm; the true field rises faster towards the target. Sideways from the null the field rises half as steeply, and the distance is about 20 mm. At the reversed peak, 19 mm beyond the null, the gyroradius is 32 mm. In argon at 0.005 Torr and 300 K, a rough cross section $\sigma$ of 5 angstrom$^2$ gives a mean free path $k_BT/(p\sigma)$ of roughly 0.1 m, so elastic collisions with the gas are rare on the 10 mm scale. The null is a sharp point of the magnetic field, but these electrons do not resolve it, and it should not be read as a sharp boundary of the plasma.

\emph{Beside a real device.} The coil's mean current density of 11.0 A/mm$^2$ is high for continuous use and calls for forced cooling. A more basic assumption fails if the outer pole is a ring of permanent magnets, not a coil. Variation B shows that this moves the null by 33 mm, far more than any item in the list.

\section*{Variation A: ratios outside the range}

\emph{Where is the field zero if $q$ lies outside \eqref{eq:range}?}

In the loop plane, $d\mathbf l$ and $\mathbf s$ both lie in the plane, so their cross product is axial and $B_r=0$. A zero of $B_z(r,0)$ is then a full null, and by symmetry it forms a ring.

For $q>(b/a)^3$, $B_z$ is negative at the centre. Just inside the inner wire it tends to $+\infty$, because the field of that wire dominates there. It must vanish somewhere in $0<r<a$. For $q<1$, $B_z$ tends to $+\infty$ just outside the outer wire, whose field changes sign across the wire. Far out in the plane it approaches the dipole value $-\alpha^2(1-q)m_1/r^3<0$. It must vanish somewhere at $r>b$. This argument proves that a ring exists, not that it is the only one. It does not cover the borderline case $q=1$, where the dipole term that fixes the sign far out is absent.

For the example's radii, $q=14$ gives a ring of radius 5.68 mm and $q=0.8$ one of 75.9 mm. The first can be estimated. Near the centre $B_z\simeq B(0)+C(z^2-r^2/2)$, since $z^2-r^2/2$ is the axisymmetric solution of Laplace's equation that equals $z^2$ on the axis. Here $C$ is the coefficient of $z^2$ in \eqref{eq:merge}, and $B(0)=2\alpha^2m_1a^{-3}(1-qa^3/b^3)$. In the plane the zero is at
\begin{equation}
r^2=\frac{2B(0)}{C}\simeq\frac43\left(\frac{qa^3}{b^3}-1\right)\frac{a^2b^2}{b^2-a^2}.
\end{equation}
With $14/12.704-1=0.102$ this gives $r\simeq6.1$ mm, 8\% above the full value. As $q$ passes the upper limit, the two axial nulls merge at the centre and open into a ring.

\section*{Variation B: an outer ring of permanent magnets}

\emph{Replace the coil by a thin ring, of radius $b$, of axially magnetised magnets with the same total moment $-q\,m_1$. What becomes of the range?}

Each magnet is a small dipole at distance $\rho=\sqrt{b^2+z^2}$ from the axial point. A dipole $dm$ along $z$ gives the axial field $\alpha^2\,dm\,(3\cos^2\theta-1)/\rho^3$ with $\cos\theta=z/\rho$, and the transverse parts cancel around the ring. Since $3z^2-\rho^2=2z^2-b^2$,
\begin{equation}
B(z)=\alpha^2m_1\left[\frac{2}{(a^2+z^2)^{3/2}}-\frac{q\,(2z^2-b^2)}{(b^2+z^2)^{5/2}}\right].
\end{equation}
For $z\le b/\sqrt2$ the second term does not oppose the first, so no null can occur there. Above that height the null condition is
\begin{equation}
\frac1q=\frac{z^2-b^2/2}{b^2+z^2}\left(\frac{a^2+z^2}{b^2+z^2}\right)^{3/2}.
\end{equation}
Both factors increase with $z$, and their product rises from 0 at $z=b/\sqrt2$ towards 1 at infinity. There is one null in front of the magnets for every $q>1$, and none for $q\le1$.

The lower limit survives because it depends on the total moment alone. The upper limit disappears: at its centre a coil opposes the disc, whereas a ring of dipoles returns its flux there and supports the disc. The bound $(b/a)^3$ is a property of an outer coil. At $q=1.5$ the null moves from 54.7 mm to 88.1 mm. At $q=20$, where the coil model has no axial null, it lies at 29.8 mm, still above $b/\sqrt2=24.7$ mm. The main computed values are listed in the numerical output that follows.

\section*{Calculated quantities}
\begin{verbatim}
Inner loop radius a: 15.0 mm
Outer loop radius b: 35.0 mm
Target face height above loop plane: 10.0 mm
Inner current: 4000 A
Outer current: 1102 A
Inner moment: 2.827 A m^2
Moment ratio q: 1.50
Upper limit of q, (b/a)^3: 12.704
Lower limit of I2/I1: 0.1837
Upper limit of I2/I1: 2.3333
Example I2/I1: 0.2755
Upper limit of q for null before target: 8.232
q^(2/3): 1.3104
Null height z0 above loop plane: 54.74 mm
Null height z0 converted: 5.474e+08 angstrom
Null distance from target face: 44.74 mm
Inner-loop field at null: 3.092 mT
Axial slope at null: -0.0373 mT/mm
Height of reversed-field peak: 73.85 mm
Field at reversed peak: -0.233 mT
Racetrack radius at target: 17.23 mm
Parallel field at racetrack: 48.56 mT
Low ratio outside range: 0.80
Ring-null radius at low ratio: 75.86 mm
High ratio outside range: 14.00
Ring-null radius at high ratio: 5.68 mm
Ring magnet: null height at example q: 88.13 mm
Ring magnet: null height at q = 20: 29.81 mm
Ring magnet: lowest height b/sqrt(2): 24.75 mm
Rough disc remanence: 1.2 T
Disc thickness: 4.19 mm
Coil section side: 10.0 mm
Coil current density: 11.0 A/mm^2
Null shift, finite sections: -0.11 mm
Iron plate depth below loop plane: 6.0 mm
Null shift, ideal iron plate: -3.80 mm
Magnet heating: 40 K
Rough remanence loss per kelvin: 0.1 %
Moment ratio with hot magnet: 1.5625
Null shift, hot magnet: -3.16 mm
Rough stray axial field: 0.05 mT
Null shift, stray field: 1.47 mm
Rough plasma drift current: 3.0 A
Drift-current height above loop plane: 13.0 mm
Size of null shift, drift current: 0.16 mm
Electron energy: 5.0 eV
Unmagnetised distance, target side: 10.00 mm
Same distance from linear field: 14.21 mm
Electron gyroradius at reversed peak: 32.4 mm
Argon pressure: 0.005 Torr
Gas temperature: 300 K
Rough electron-argon cross section: 5.0 angstrom^2
Electron mean free path: 124 mm
\end{verbatim}
